RESOLUTION LAW FOR NEIGHBOUR-CONDITIONED READING

1. Premises and conventions

A victim cell is programmed and verified first. The cell next to it on the following word line, the aggressor, is programmed afterwards. All thresholds are voltages measured against one common source reference.

P1. Before its programming the aggressor has the known erased threshold E. Programming raises it by A, so its final threshold is X = E + A.

P2. A is uniformly distributed on [0, S]. Its density is 1/S there and zero elsewhere. S > 0 is the full swing.

P3. The coupling is linear. With V₀ the victim threshold while the aggressor is erased, the later victim threshold is

  V = V₀ + gA, g > 0.  (1)

P4. V₀ and A are independent. Any other disturbance of the victim is contained in V₀.

P5. The comparisons of X and V with applied read voltages are free of error.

Bins. K − 1 reference voltages E + a₁, …, E + a_{K−1} divide the aggressor's range into K intervals, with

  0 = a₀ ≤ a₁ ≤ … ≤ a_K = S.

Bin k is a_{k−1} < A < a_k. Its width is w_k = a_k − a_{k−1} and its midpoint is m_k = (a_{k−1} + a_k)/2. The boundaries have probability zero under P2 and may be assigned to either side. A bin with w_k = 0 also has probability zero and is left out of statements about individual bins.

Read rule. The aggressor is read first, which gives k. The victim is then compared with R + r_k, where R is a base voltage and r_k is the offset for bin k.

Width. The width of a random quantity is the length of the smallest closed interval that contains it with probability 1.

2. Result

For K equal bins, w_k = S/K, and offsets r_k = g m_k, the residual interference has

  width = gS/K,  variance = g²S²/(12K²).  (2)

No other choice of K bins and offsets gives a smaller width or a smaller variance.

3. What the comparison sees

Define the residual in bin k as

  e = gA − r_k.  (3)

By (1), the condition V > R + r_k reads V₀ + gA > R + r_k, which is the same as

  V₀ + e > R.  (4)

Reading V at the conditioned voltage is therefore equivalent to reading V₀ + e at the fixed voltage R. The interference gA has been replaced by e.

The bin index is a function of A, so e is a function of A as well. By P4, e is independent of V₀. If V₀ has a finite variance,

  Var(V₀ + e) = Var(V₀) + Var(e).  (5)

4. Reference case: one bin

With K = 1 the aggressor's state is not used. The interference gA is uniform on [0, gS], so its width is gS. Its mean is gS/2, and

  Var(gA) = (1/S) ∫₀^S (ga − gS/2)² da = g²S²/12.  (6)

5. One bin with an arbitrary offset

Given bin k, A is uniform on an interval of length w_k centred at m_k. Put A = m_k + t, with t uniform on (−w_k/2, w_k/2). Then

  e = gt + (g m_k − r_k).

The second term is constant within the bin. Two facts follow.

(a) The residual fills an interval of length g w_k. The offset moves this interval and leaves its length unchanged.

(b) The mean of t is zero and the mean of t² is

  (1/w_k) ∫ t² dt = w_k²/12, t from −w_k/2 to w_k/2.

The cross term in the square averages to zero, hence

  ⟨e²⟩_k = g²w_k²/12 + (g m_k − r_k)².  (7)

The second term is a square. It vanishes for r_k = g m_k, which is therefore the offset of least mean square residual in bin k.

6. K equal bins

Set a_k = kS/K. Then w_k = S/K, m_k = (k − ½)S/K, and the offsets are

  r_k = (k − ½) gS/K, k = 1, …, K.  (8)

By section 5, in each bin e is uniform on

  −½ gS/K < e < ½ gS/K.  (9)

This conditional distribution does not depend on k. The distribution averaged over the bins is therefore the same uniform distribution. Its width is gS/K. Its mean is zero, and (7) gives its variance as g²(S/K)²/12. This proves (2).

Check by variance balance. Write gA = r_k + e. Given k, the mean of e is zero, so r_k and e are uncorrelated and their variances add. Each bin has probability 1/K, the mean offset is gS/2, and

  Var(r_k) = (1/K) Σ_k [(k − ½)gS/K − gS/2]²
       = (g²S²/K³) Σ_k [k − (K + 1)/2]².

The sum over k from 1 to K follows from Σk = K(K + 1)/2 and Σk² = K(K + 1)(K + ½)/3:

  Σ_k [k − (K + 1)/2]² = K(K + 1)(K + ½)/3 − K(K + 1)²/4
           = K(K² − 1)/12.

Hence

  Var(r_k) = g²S²(K² − 1)/(12K²).  (10)

Adding g²S²/(12K²) returns g²S²/12, in agreement with (6). Equation (10) is the part of the interference variance that the conditioned read voltage removes.

7. Equal bins minimise the worst width

Let the bins and offsets now be arbitrary. The widths satisfy w_k ≥ 0 and Σ w_k = S. Their average is S/K, and the largest is at least the average:

  max_k w_k ≥ S/K.  (11)

Equality requires that no width exceeds the average. Since the widths sum to K times the average, none can then fall below it, so all are equal.

By fact (a), the worst residual width within a bin is g max_k w_k. Its least value is gS/K, reached by equal bins and by no others.

The width of e taken over all bins together is at least the width within any one bin, so it is also at least gS/K. For equal bins, the residual in bin k fills an interval of length gS/K centred at g m_k − r_k. The overall width is then

  gS/K + max_k(g m_k − r_k) − min_k(g m_k − r_k).  (12)

It equals gS/K exactly when all the centres coincide, that is, when r_k = g m_k + c with one constant c. Such a constant can be absorbed in R, so c = 0 loses no generality.

8. Equal bins minimise the variance

Bin k has probability w_k/S. Averaging (7) over the bins and dropping the non-negative second term gives

  ⟨e²⟩ ≥ (g²/(12S)) Σ_k w_k³.  (13)

Write w_k = S/K + d_k. Then Σ d_k = 0 and d_k ≥ −S/K. Expansion of the cubes gives

  Σ w_k³ = S³/K² + 3(S/K)² Σ d_k + 3(S/K) Σ d_k² + Σ d_k³
     = S³/K² + Σ d_k² [3(S/K) + d_k].  (14)

Each bracket is at least 2(S/K), which is positive. The last sum is therefore non-negative, and it vanishes when all d_k = 0 and in no other case. With (13),

  ⟨e²⟩ ≥ g²S²/(12K²).  (15)

The same bound holds for the variance. Let μ be the mean of e. Then Var(e) = ⟨(e − μ)²⟩ is the mean square residual of a scheme with the same bins and offsets r_k + μ. Inequality (15) applies to that scheme. Equal bins with the offsets (8) reach the bound, so under P2 they minimise the width and the variance together.

9. Consequence for the read window

Take two adjacent victim levels with centres P and P + D. Let V₀ fill an interval of length B about each centre. In bin k,

  highest V of the lower level = P + B/2 + g a_k,
  lowest V of the upper level = P + D − B/2 + g a_{k−1}.

By P4, each extreme of V₀ can be combined with each extreme of A in the bin, so these limits are approached. Their difference is the read window

  M_k = D − B − g w_k.  (16)

If M_k > 0, a read voltage inside the window separates the two levels without error. If M_k < 0, the two ranges overlap and no single voltage separates them for every cell in the bin.

The centre of the window is the average of the two limits:

  P + D/2 + g(a_{k−1} + a_k)/2 = R + g m_k, with R = P + D/2.  (17)

The offset r_k = g m_k thus places the read voltage at the centre, at distance M_k/2 from both edges.

By (11), the smallest window over the bins is at most D − B − gS/K, and equal bins reach this value. For D > B, equal bins open every window when

  K > gS/(D − B).  (18)

10. Two bins with a movable boundary

For K = 2 put the aggressor boundary at a₁ = bS, with 0 < b < 1. The widths are bS and (1 − b)S. With midpoint offsets,

  worst width = gS max(b, 1 − b) = gS(½ + |b − ½|),  (19)

  variance = (g²S²/12)[b³ + (1 − b)³]
      = (g²S²/12)[¼ + 3(b − ½)²].  (20)

Both are least at b = ½. The values there are gS/2 and g²S²/48: half the uncorrected width and a quarter of the uncorrected variance.

11. Numerical illustration: next-word-line correction with two bins

The cell pair is a model system that obeys P1 to P5. Its assumed parameters are:

  coupling g = 0.04
  aggressor swing S = 6 V
  erased aggressor threshold E = −2 V
  lower victim level P = 1 V
  level separation D = 0.6 V
  spread of V₀ within a level B = 0.4 V

Aggressor read. One reference is needed, at E + S/2 = 1 V. An aggressor below it is in bin 1, and one above it is in bin 2.

Victim read. The base voltage is R = P + D/2 = 1.30 V. From (8), the offsets are gS/4 and 3gS/4:

  bin 1: read at 1.360 V
  bin 2: read at 1.480 V
  no correction (K = 1): read at 1.420 V

Residual interference:

  width: 240 mV without correction, 120 mV with two bins
  standard deviation: 69.3 mV without correction, 34.6 mV with two bins

Read window from (16):

  without correction: −40 mV
  with two bins: 80 mV in each bin

The uncorrected window is negative, so the two levels overlap. Two bins make it positive. Condition (18) requires K > 1.20, so K = 2 is the smallest sufficient number of bins.

One cell followed through. Let a victim of the lower level sit at the upper edge of its spread, V₀ = P + B/2 = 1.200 V, and let its aggressor be raised by A = 5.8 V.

  Interference: gA = 232 mV.
  Victim threshold: V = 1.432 V.
  Uncorrected read: V lies above 1.420 V, so the cell is wrongly assigned to the upper level.
  Aggressor read: X = 3.80 V lies above the reference, which selects bin 2.
  Corrected read: V lies below 1.480 V, so the cell is correctly assigned to the lower level.
  Residual: e = gA − 3gS/4 = 52 mV, inside the limits ±gS/4 = ±60 mV set by (9).